# Free-molecular limit of active oxidation of silicon

**Result.** Silicon is exposed to O₂ in collisionless gas and no emitted SiO returns. The bare surface is stable against bulk SiO₂ up to

$$p^*_{\mathrm{O_2}}=\frac{a}{2s}\left(\frac{M_{\mathrm{O_2}}}{M_{\mathrm{SiO}}}\right)^{1/2}p_{\mathrm{eq}} .$$

## Conventions and common premises

- $T$ is the wafer temperature, $k$ is Boltzmann's constant, $m_i$ is the mass of one molecule and $M_i$ the molar mass. Hence $m_{\mathrm{O_2}}/m_{\mathrm{SiO}}=M_{\mathrm{O_2}}/M_{\mathrm{SiO}}$.
- $p_{\mathrm{eq}}$ is the SiO pressure at the coexistence Si(s) + SiO₂(s) ⇌ 2 SiO(g) at $T$.
- $p_{\mathrm{O_2}}$ specifies the arriving O₂ flux, expressed as the pressure of a Maxwellian gas at the same $T$. It is a supply variable, not an O₂ pressure in equilibrium with the solids.
- $s$ is the fraction of arriving O₂ molecules that react. It is taken as constant. Unreacted molecules leave as O₂.
- All reacted oxygen stays on the surface or leaves as SiO. None dissolves in the wafer. In the steady bare state the net reaction is 2 Si(s) + O₂(g) → 2 SiO(g).
- The surface carries an adlayer of oxygen bound to silicon, called the SiO adlayer below. "Bare" means free of the SiO₂ phase; the adlayer is allowed.
- $a$ is the SiO flux emitted by an adlayer at Si/SiO₂ coexistence, divided by the flux with which SiO gas at $p_{\mathrm{eq}}$ and $T$ strikes a wall. Emission depends on $T$ and the adlayer state, not on the gas outside.
- The oxide has its bulk free energy; interface energy is left out of the model.

All fluxes are numbers of molecules per area and time.

## Route 1: velocity integral and oxygen inventory

**Step 1: striking flux.** A Maxwellian gas of number density $n=p/kT$ strikes a plane wall with flux

$$J=n\int_0^\infty v\left(\frac{m}{2\pi kT}\right)^{1/2}e^{-mv^2/2kT}\,dv
=n\left(\frac{kT}{2\pi m}\right)^{1/2}=\frac{p}{\sqrt{2\pi mkT}} .$$

Here $v$ is the velocity component towards the wall. Because the gas is collisionless, molecules leaving the wafer do not alter the arriving O₂ flux.

**Step 2: gain and loss of oxygen.** Each reacted O₂ brings two oxygen atoms, so the gain is

$$G=2s\,\frac{p_{\mathrm{O_2}}}{\sqrt{2\pi m_{\mathrm{O_2}}kT}} .$$

Each emitted SiO removes one oxygen atom. At coexistence the loss is, by the definition of $a$,

$$L_{\mathrm{eq}}=a\,\frac{p_{\mathrm{eq}}}{\sqrt{2\pi m_{\mathrm{SiO}}kT}} .$$

**Step 3: a trace of oxide.** Let $N$ be the number of SiO₂ units per wafer area, in patches that cover a vanishing fraction of the surface. Exchange with the patches holds the adlayer at its coexistence content $\sigma_{\mathrm{eq}}$. The adlayer inventory is then constant, and the oxygen balance reads

$$2\frac{dN}{dt}=G-L_{\mathrm{eq}} .$$

Setting the right side to zero gives

$$\frac{2s\,p^*_{\mathrm{O_2}}}{\sqrt{m_{\mathrm{O_2}}}}=\frac{a\,p_{\mathrm{eq}}}{\sqrt{m_{\mathrm{SiO}}}},$$

which is the stated result. Eliminating $p_{\mathrm{eq}}$ in favour of $p^*_{\mathrm{O_2}}$ gives

$$\frac{dN}{dt}=\frac{s\,(p_{\mathrm{O_2}}-p^*_{\mathrm{O_2}})}{\sqrt{2\pi m_{\mathrm{O_2}}kT}} .$$

Below the limit the trace shrinks and vanishes in a finite time. Above it the trace grows.

**Step 4: a surface that starts bare.** Let $\sigma<\sigma_{\mathrm{eq}}$ be the oxygen content of the adlayer, and let the emission $L(\sigma)$ increase continuously with $\sigma$ up to $L_{\mathrm{eq}}$. Without oxide,

$$\frac{d\sigma}{dt}=G-L(\sigma).$$

- For $p_{\mathrm{O_2}}<p^*_{\mathrm{O_2}}$, $G<L_{\mathrm{eq}}$. At $\sigma=\sigma_{\mathrm{eq}}$ the derivative is negative, so $\sigma$ cannot cross this value from below. The surface stays bare.
- For $p_{\mathrm{O_2}}>p^*_{\mathrm{O_2}}$, $G>L_{\mathrm{eq}}\ge L(\sigma)$. The content rises at a rate of at least $G-L_{\mathrm{eq}}$ and reaches $\sigma_{\mathrm{eq}}$. Bare silicon is then no longer protected against oxide.

Equality is the marginal case. This completes the first derivation.

## Route 2: counting of states and affinity of oxide formation

This route obtains the fluxes by counting states and uses no oxide patch. It finds the chemical potential of the adlayer in the steady bare state and asks whether oxide formation would lower the free energy.

**Step 1: flux from the chemical potential.** Take a dilute gas with chemical potential $\mu$ and internal partition function $z$. Motion normal to the wall contributes states $dq/2\pi$ per length, with speed $\hbar^{-1}dE/dq$. The product is $dE/h$. Each transverse mode therefore carries towards the wall, apart from its transverse Boltzmann factor,

$$z\,e^{\mu/kT}\int_0^\infty e^{-E/kT}\frac{dE}{h}=\frac{kT}{h}\,z\,e^{\mu/kT}.$$

The sum over transverse modes, per area, is

$$\int\frac{d^2q}{(2\pi)^2}e^{-\hbar^2q^2/2mkT}=\frac{mkT}{2\pi\hbar^2}=\frac1{\lambda^2},\qquad \lambda=\frac{h}{\sqrt{2\pi mkT}} .$$

Hence

$$J=\frac{kT}{h}\,\frac{z\,e^{\mu/kT}}{\lambda^2} .$$

The same count in three dimensions gives the density $n=z\,e^{\mu/kT}/\lambda^3$. With $p=nkT$ this yields

$$J=\frac{p\lambda}{h}.$$

**Step 2: emission from the adlayer.** Let the SiO adlayer have chemical potential $\mu$. Imagine it in equilibrium with SiO gas at the same $\mu$ and $T$. Detailed balance equates emission to capture. With a capture probability $a$ that does not depend on $\mu$,

$$J_{\mathrm{out}}(\mu)=a\,\frac{p_{\mathrm{eq}}\lambda_{\mathrm{SiO}}}{h}\,e^{(\mu-\mu_{\mathrm{eq}})/kT} .$$

Here $\mu_{\mathrm{eq}}$ is the value at Si/SiO₂ coexistence. At $\mu=\mu_{\mathrm{eq}}$ the expression agrees with the definition of $a$. Removing the imagined gas leaves the emission unchanged, by the common premises.

**Step 3: steady bare state.** Two SiO leave for each reacted O₂:

$$2s\,\frac{p_{\mathrm{O_2}}\lambda_{\mathrm{O_2}}}{h}=a\,\frac{p_{\mathrm{eq}}\lambda_{\mathrm{SiO}}}{h}\,e^{(\mu-\mu_{\mathrm{eq}})/kT}.$$

Since $\lambda_{\mathrm{O_2}}/\lambda_{\mathrm{SiO}}=(M_{\mathrm{SiO}}/M_{\mathrm{O_2}})^{1/2}$,

$$e^{(\mu-\mu_{\mathrm{eq}})/kT}=\frac{2s}{a}\left(\frac{M_{\mathrm{SiO}}}{M_{\mathrm{O_2}}}\right)^{1/2}\frac{p_{\mathrm{O_2}}}{p_{\mathrm{eq}}} .$$

**Step 4: sign of the affinity.** Oxide would form from the adlayer by 2 SiO(ad) → Si(s) + SiO₂(s). Its affinity, the free energy released per SiO₂ formed, is

$$A=2\mu-\mu_{\mathrm{Si}}-\mu_{\mathrm{SiO_2}} .$$

Coexistence requires $2\mu_{\mathrm{eq}}=\mu_{\mathrm{Si}}+\mu_{\mathrm{SiO_2}}$, so

$$A=2(\mu-\mu_{\mathrm{eq}})=2kT\ln\frac{p_{\mathrm{O_2}}}{p^*_{\mathrm{O_2}}},$$

with $p^*_{\mathrm{O_2}}$ as stated at the top. For $A<0$ oxide formation costs free energy and the bare state is stable. For $A>0$ it releases free energy. The limit is $A=0$. This completes the second derivation.

## Reading on a volatility diagram

Define the virtual SiO pressure $p_v=p_{\mathrm{eq}}\,e^{(\mu-\mu_{\mathrm{eq}})/kT}$. Step 3 of route 2 gives

$$p_v=\frac{2s}{a}\left(\frac{M_{\mathrm{SiO}}}{M_{\mathrm{O_2}}}\right)^{1/2}p_{\mathrm{O_2}} .$$

On axes $\log p_{\mathrm{SiO}}$ against $\log p_{\mathrm{O_2}}$, with the supply pressure on the abscissa, this is a line of slope 1. It meets the level $p_{\mathrm{SiO}}=p_{\mathrm{eq}}$ at $p^*_{\mathrm{O_2}}$. A larger $s$ moves the crossing to lower O₂ pressure; a larger $a$ moves it to higher O₂ pressure.

## Numbers for a wafer at 1100 K

Given: $s$ = 0.05, $a$ = 1, and molecular masses of 32.00 amu for O₂ and 44.08 amu for SiO. Then

$p^*_{\mathrm{O_2}}/p_{\mathrm{eq}}$ = 8.52.

For an absolute scale, the model uses an assumed $p_{\mathrm{eq}}$ = 0.001 Pa. Its limit is $p^*_{\mathrm{O_2}}$ = 0.00852 Pa. At the limit, the arriving O₂ flux is 1.20 × 10¹⁶ cm⁻² s⁻¹ and the emitted SiO flux is 1.20 × 10¹⁵ cm⁻² s⁻¹.

Two supply pressures on either side of the limit give:

| $p_{\mathrm{O_2}}$ (Pa) | $p_{\mathrm{O_2}}/p^*_{\mathrm{O_2}}$ | $A$ (eV per SiO₂) | $dN/dt$ with trace oxide (cm⁻² s⁻¹) |
|---|---|---|---|
| 0.002 | 0.235 | −0.275 | −4.58 × 10¹⁴ |
| 0.02 | 2.35 | 0.162 | 8.06 × 10¹⁴ |

The affinity and the growth rate change sign together. The absolute pressures, fluxes and affinities in this section are the model's, since they rest on the assumed $p_{\mathrm{eq}}$.

## Exercises

**1. Returning SiO.** SiO at $T$ and partial pressure $p_b<p_{\mathrm{eq}}$ now strikes the wafer and is captured with probability $a$. Find the new limit for $p_b$ = 0.0002 Pa.

*Solution.* The returning gas adds oxygen at the rate $a p_b/\sqrt{2\pi m_{\mathrm{SiO}}kT}$. At coexistence the balance becomes

$$\frac{2s\,p_{\mathrm{O_2}}}{\sqrt{m_{\mathrm{O_2}}}}=\frac{a\,(p_{\mathrm{eq}}-p_b)}{\sqrt{m_{\mathrm{SiO}}}} .$$

The limit is $p^*_{\mathrm{O_2}}(1-p_b/p_{\mathrm{eq}})$, or 0.00682 Pa in the model.

**2. Cold O₂ reservoir.** The O₂ comes from a reservoir at $T_r$ = 300 K whose Maxwellian gas strikes the wafer directly. Keep $s$ at its given value. Which reservoir pressure $p_r$ corresponds to the limit?

*Solution.* Equal fluxes require $p_r/\sqrt{T_r}=p^*_{\mathrm{O_2}}/\sqrt{T}$. Hence $p_r=p^*_{\mathrm{O_2}}\sqrt{T_r/T}$ = 0.00445 Pa in the model.

**3. Largest reaction probability.** At $p_{\mathrm{O_2}}$ = 0.02 Pa, without returning SiO, which $s$ puts the surface exactly at the limit?

*Solution.* Solving the result for $s$ gives

$$s_{\max}=\frac a2\left(\frac{M_{\mathrm{O_2}}}{M_{\mathrm{SiO}}}\right)^{1/2}\frac{p_{\mathrm{eq}}}{p_{\mathrm{O_2}}},$$

which is 0.0213 in the model.

## What each route assumes

Both routes use the common premises: collisionless gas, fluxes expressed through dilute ideal gases with Maxwellian velocities, no returning SiO, constant $s$, SiO as the sole volatile product, and bulk oxide free energy.

**Route 1 adds:**

- exchange between adlayer and trace oxide that holds the adlayer at coexistence;
- emission that increases continuously with adlayer content, for the surface that starts bare.

It needs the value of $a$ at coexistence alone. It yields the rate at which trace oxide grows or shrinks.

**Route 2 adds:**

- an adlayer with a well-defined chemical potential in the steady state;
- detailed balance, with a capture probability $a$ independent of that chemical potential.

It needs no oxide on the surface. It yields the free energy that drives oxide formation on either side of the limit. If $a$ varies with $\mu$, the formula for $A$ away from the limit changes, while the condition $A=0$ still contains the coexistence value of $a$.